\section*{Why a 3d-only valence misplaces the Ga 3d level in GW}

In a free Ga$^{3+}$ ion, a one-shot GW calculation with only 3d in the valence puts the 3d level about 7 eV too high (6.8 eV in a basis that stops at f functions), relative to the same calculation with every shell included. The fault arises when the ionic potential has been unscreened with a density functional, here the local density approximation (LDA). Exchange between 3d and the 3s and 3p electrons is then present only as a difference of local potentials, which is much too weak. Moving 3s and 3p into the valence reduces the error to 1.3--1.4 eV. Keeping them in the core but evaluating their Fock exchange explicitly leaves a negative error of less than 1 eV in magnitude. The number of valence electrons is therefore not the whole matter: what counts is how core exchange is represented.

\section{The belief and its appeal}

The belief is that Ga 3d is the semicore shell, so a potential with 3d in the valence has dealt with the semicore problem. The energies seem to support it. In Ga$^{3+}$ the LDA levels of 3d, 3p and 3s are $-53.2$, $-131.0$ and $-176.1$ eV. The 3p shell lies 78 eV below 3d, and looks inert.

Density-functional practice gives stronger support. Take the 3d-only potential constructed for Ga$^{3+}$ and use it, unchanged, for Ga$^+$, which has two more electrons in 4s. The all-electron 3d level moves from $-53.2$ to $-28.4$ eV, and the transferred potential reproduces the new level to within 0.01 eV. A potential that follows a shift of 25 eV so closely seems fit for any purpose. It passes this LDA test, in which the 3d shell stays full, and the derivation shows why the success does not carry over to GW.

\section{What unscreening stores in the potential}

Formulas are in Rydberg atomic units: the kinetic operator is $-\nabla^2$ and two electrons repel with $2/|\mathbf r-\mathbf r'|$. Energies are quoted in eV and lengths in bohr. The ions are spherical with closed shells. Let $n=n_v+n_c$ be the total density, split into valence and core. The Kohn--Sham potential is
\begin{equation}
V_{\rm KS}=V_{\rm nuc}+V_H[n]+V_{xc}[n].
\end{equation}
The ionic potential is what remains after the valence contributions are removed:
\begin{align}
V_{\rm ion}&=V_{\rm KS}-V_H[n_v]-V_{xc}[n_v]\nonumber\\
&=V_{\rm nuc}+V_H[n_c]+\bigl(V_{xc}[n]-V_{xc}[n_v]\bigr).
\label{ion}
\end{align}
The Hartree potential is linear in the density, so its difference is just the core term. The exchange-correlation potential is not linear, and the bracket is the only record of core-valence exchange and correlation.

In an LDA calculation, $V_H[n_v]$ and $V_{xc}[n_v]$ are added back. In the reference state this restores $V_{\rm KS}$ identically, whatever the quality of the bracket as a description of exchange. In another charge state, only the change of the bracket and the relaxation of the core matter. The Ga$^+$ result measures the net effect of these two changes on the 3d level. It does not measure whether the bracket resembles Fock exchange.

GW replaces $V_{xc}[n_v]$ by a self-energy $\Sigma_v$ built from valence electrons, but leaves the bracket in place. I use all-electron LDA orbitals in both treatments, held fixed, so that the partition is the sole difference and no pseudization error enters. With $\varepsilon$ the LDA level and angle brackets the expectation value in its orbital, the diagonal quasiparticle equations are
\begin{align}
E_v&=\varepsilon+\langle\Sigma_v(E_v)-V_{xc}[n_v]\rangle,\label{ev}\\
E&=\varepsilon+\langle\Sigma(E)-V_{xc}[n]\rangle .\label{eall}
\end{align}
The second includes all shells. Subtracting gives
\begin{equation}
E_v-E=\langle V_{xc}[n]-V_{xc}[n_v]\rangle
-\langle\Sigma(E)-\Sigma_v(E_v)\rangle .
\end{equation}
Now write $\Sigma=\Sigma_x+\Sigma_c$. The exchange part is a sum over occupied orbitals, so $\Sigma_x-\Sigma_{x,v}=\Sigma_{x,\rm core}$. The exchange part of the error is therefore
\begin{equation}
\Delta_x=\langle V_x[n]-V_x[n_v]\rangle-\langle\Sigma_{x,\rm core}\rangle .
\label{dx}
\end{equation}
A positive value means a level that is too high. No core energy appears in this expression. The 78 eV separation, which made 3p look inert, has no direct role.

\section{The Fock exchange of a closed shell}

Exchange acts between electrons of equal spin. Summing over spatial core orbitals once,
\begin{equation}
\Sigma_{x,\rm core}(\mathbf r,\mathbf r')
=-\sum_c\frac{2\,\phi_c(\mathbf r)\phi_c^*(\mathbf r')}{|\mathbf r-\mathbf r'|}.
\end{equation}
Let the level have angular momentum $l,m$ and radial function $P(r)/r$, and let one closed shell have $l'$ and $P'(r)/r$. Expand the repulsion:
\begin{equation}
\frac{2}{|\mathbf r-\mathbf r'|}=2\sum_{kq}\frac{r_<^k}{r_>^{k+1}}
\frac{4\pi}{2k+1}Y_{kq}(\hat{\mathbf r})Y_{kq}^*(\hat{\mathbf r}').
\end{equation}
The two angular integrals are complex conjugates, and their product is
\begin{equation}
\frac{(2l+1)(2k+1)(2l'+1)}{4\pi}
\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^{2}
\begin{pmatrix}l&k&l'\\-m&q&m'\end{pmatrix}^{2}.
\end{equation}
Summed over $q$ and $m'$, the last squared symbol gives $1/(2l+1)$, by orthogonality of the $3j$ symbols. The factors $4\pi$, $2k+1$ and $2l+1$ cancel, leaving
\begin{align}
\langle\Sigma_x\rangle_{l'}&=-(2l'+1)\sum_k
\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^{2}G^k,\label{shell}\\
G^k&=2\int_0^\infty\!\!\int_0^\infty P(r)P'(r)\frac{r_<^k}{r_>^{k+1}}
P(r')P'(r')\,dr\,dr'.
\end{align}
For a d level and an s shell, only $k=2$ survives and the result is $-G^2/5$. For a p shell the squared symbols are $2/15$ for $k=1$ and $3/35$ for $k=3$, giving $-(2/5)G^1-(9/35)G^3$. Each $G^k$ is positive, because it is proportional to the electrostatic self-energy of a multipole charge distribution with radial part $PP'$.

The product $PP'$ is the essential quantity: the shells must occupy the same region. In Ga$^{3+}$ the mean radii of 3s, 3p and 3d are 0.66, 0.68 and 0.78 bohr. The integral of $|P_cP_{3d}|$ is 0.94 for 3s and 0.95 for 3p, where identical radial functions would give 1. For 2p, with mean radius 0.19 bohr, it is 0.37.

\section{What the local potential puts in its place}

The LDA exchange energy density is $-\tfrac32(3/\pi)^{1/3}n^{4/3}$. Its derivative with respect to $n$ is
\begin{equation}
V_x[n]=-2\left(\frac{3n}{\pi}\right)^{1/3}.
\end{equation}
The increment stored for the core is therefore
\begin{equation}
V_x[n]-V_x[n_v]=-2\left(\frac{3n_v}{\pi}\right)^{1/3}
\left[\left(1+\frac{n_c}{n_v}\right)^{1/3}-1\right].
\label{inc}
\end{equation}
Where the core density is small, the bracket tends to $n_c/(3n_v)$: the increment is linear in $n_c$, but its strength depends on the valence density. Where the core density is comparable or larger, the increment grows more slowly than linearly with $n_c$.

A rough estimate shows the consequence. Suppose 3s, 3p and 3d had the same radial density. Their eight core and ten valence electrons would give $n_c/n_v=0.8$, and the bracket would be $1.8^{1/3}-1=0.22$. The local potential $V_x[n_v]$ of the 3d shell has the expectation value $-31.5$ eV, weaker than the Fock exchange of 3d with its own shell, $-39.1$ eV. The increment would then be about $-7$ eV; the value for the actual densities is $-6.86$ eV. The Fock exchange with 3s and 3p is $-2.96-10.93=-13.9$ eV. The local form does not know that most of this comes from the dipole and octupole couplings to a p shell; it sees only a density.

\section{The number}

The ion was computed without relativity, in LDA with Slater exchange and Vosko--Wilk--Nusair correlation. The even-tempered Gaussian basis had 20 s, 14 p and 10 d exponents, starting at 0.05, 0.05 and 0.10 bohr$^{-2}$ with ratio 2.4.

The Fock exchange of 3d with the shells 1s, 2s, 2p, 3s and 3p is
\begin{equation}
-(0.02+1.34+3.85+2.96+10.93)=-19.10\ \text{eV}.
\end{equation}
These matrix elements agree, shell by shell, with radial quadrature of Eq.~(\ref{shell}) to within 0.02 eV. The LDA increment in their place is $-10.64$ eV. Equation~(\ref{dx}) gives
\begin{equation}
\Delta_x=-10.64-(-19.10)=8.46\ \text{eV}.
\end{equation}
Diagonalizing the d-channel Hamiltonian with each exchange treatment, instead of taking expectation values, gives a difference of 8.49 eV. First-order theory is adequate here.

With 3s, 3p and 3d all in the valence, the remaining core exchange is $-5.21$ eV and its LDA replacement is $-3.78$ eV, so $\Delta_x=1.43$ eV. The change, 7.03 eV, is what moving 3s and 3p into the valence removes, and the residue is due to 1s, 2s and 2p remaining in the core. Because $V_x$ is nonlinear, this split depends on the order in which the shells are moved. It is smaller, but a full $n=3$ shell is not free of core-exchange error.

The role of the core radius, and with it the overlap, can be tested. Replace the 3s and 3p radial functions by $\sqrt\lambda\,P(\lambda r)$, which divides their radii by $\lambda$ and preserves their norm, while 3d is held fixed. These are artificial orbitals; the scaling reduces the overlap with 3d, but it also makes the core density more compact. The 3s and 3p part of the error falls from 7.03 eV at $\lambda=1$ to 4.73 at $\lambda=2$ and 0.18 at $\lambda=4$. At $\lambda=8$ it is $-0.30$ eV: the sign has changed, so the local increment is now stronger than Fock exchange.

Both contributions must vanish for a sufficiently compact core. Near the nucleus $P_{3d}\propto r^3$. With $x=\lambda r$, each product $PP'$ scales as $\lambda^{1/2-3}$, the two radial integrations give $\lambda^{-2}$, and the repulsion gives $\lambda$; together $G^k\propto\lambda^{-6}$. In the LDA term the compact core density dominates and scales as $\lambda^3$, so its cube root gives $\lambda$, while $P_{3d}^2\,dr$ gives $\lambda^{-7}$. The leading power is again $\lambda^{-6}$. The approach to zero need not be monotonic: the error is the difference of two terms, and their magnitudes can cross before either has vanished.

\section{Correlation does not rescue the partition}

Screening could in principle undo the exchange error, so $\Sigma_c$ has to be computed. In the random-phase approximation (RPA), the screened interaction minus the bare one has poles at the excitation energies $\Omega_s$. Between real orbital pairs $nm$ its matrix element is
\begin{equation}
W_c(\omega')=\sum_s w_{nm,s}^2\left[\frac{1}{\omega'-\Omega_s+i\eta}
-\frac{1}{\omega'+\Omega_s-i\eta}\right],
\end{equation}
where $w_{nm,s}$ is the Coulomb coupling of the pair to excitation $s$. The self-energy is $(i/2\pi)\int G(\omega+\omega')W_c(\omega')\,d\omega'$. For occupied $i$, the pole of $G$ lies in the upper half plane; closing the contour below picks up $\omega'=\Omega_s$. For empty $a$, closing above picks up $\omega'=-\Omega_s$. The result is
\begin{equation}
\Sigma_{c,n}(\omega)=\sum_s\left[\sum_i\frac{w_{ni,s}^2}{\omega-\varepsilon_i+\Omega_s}
+\sum_a\frac{w_{na,s}^2}{\omega-\varepsilon_a-\Omega_s}\right].
\label{sigc}
\end{equation}
In a valence calculation, both $i$ and the transitions that form $s$ start from valence shells. For the 3d-only set, midway between the 3d and 4s LDA levels, this sum gives 1.523 eV for 3d; integration along the imaginary frequency axis gives the same value.

Five f exponents, from 0.8 bohr$^{-2}$ with ratio 2.5, were added for this step, and empty orbitals above 200 Ry were omitted. Solving the quasiparticle equations gives, in eV:
\begin{center}
\begin{tabular}{lrr}
Treatment & 3d level & Error\\
All shells & $-63.21$ & 0\\
3d only & $-56.37$ & 6.84\\
3s, 3p, 3d & $-61.94$ & 1.27\\
3d, explicit core Fock & $-64.16$ & $-0.96$
\end{tabular}
\end{center}
The errors are relative to the first row. That row is itself an LDA-based one-shot result without vertex corrections, not an experimental value, and no entry of the table is converged in angular momentum.

The last row uses
\begin{equation}
E_F=\varepsilon+\langle\Sigma_x-V_x[n]-V_c[n_v]+\Sigma_{c,v}(E_F)\rangle .
\end{equation}
Subtracting this from Eq.~(\ref{ev}) shows how exchange enters the full error:
\begin{equation}
E_v-E_F=\Delta_x+\langle\Sigma_{c,v}(E_v)-\Sigma_{c,v}(E_F)\rangle .
\end{equation}
The left side is $-56.37+64.16=7.79$ eV, whereas $\Delta_x=8.46$ eV. The energy dependence of $\Sigma_{c,v}$ supplies the missing $-0.67$ eV. Its sign follows from Eq.~(\ref{sigc}): between poles, the derivative with respect to $\omega$ is a sum of negative terms. The remaining $-0.96$ eV is, in this basis, the error of describing core correlation and polarization by LDA; its magnitude falls when higher angular momenta are added. It has the opposite sign and cancels only a small part of the exchange error.

\section{Pseudopotentials, augmentation and core corrections}

The explicit-core result limits the claim in an important way. An augmented-wave method that retains the core orbitals can evaluate their Fock exchange with 3d. It then removes $\Delta_x$ even if 3s and 3p stay in the core. An LDA-unscreened pseudopotential without those orbitals cannot do so by itself. Its natural remedy is the full $n=3$ shell. In this ion the two remedies leave errors of opposite sign: 1.3--1.4 eV for the full shell, and less than 1 eV in magnitude for explicit core exchange.

A nonlinear core correction does not solve the problem. Suppose a model core density $\tilde n_c$, between zero and $n_c$ everywhere, is included in the functional, and GW subtracts $V_{xc}[n_v+\tilde n_c]$ but adds only valence exchange. The exchange error becomes
\begin{equation}
\langle V_x[n]-V_x[n_v+\tilde n_c]\rangle-\langle\Sigma_{x,\rm core}\rangle .
\end{equation}
Since $V_x$ becomes more negative as density grows, the first term lies between $-10.64$ eV and zero. The error lies between 8.46 and 19.10 eV. The upper end means that core exchange has been lost altogether. Good transferability in LDA then coexists with a worse GW level. If GW instead subtracts only $V_{xc}[n_v]$, the exchange error in the reference state stays at 8.46 eV: it is neither worsened nor removed.

\section{From the ion to GaN and Ga$_2$O$_3$}

Ga$^{3+}$ is the formal oxidation state in GaN and Ga$_2$O$_3$, but its level of $-63$ eV, measured from vacuum, is not a band position. In GaN the 3d bands lie very roughly 15--20 eV below the valence-band top. The electrons and potentials of the neighbours are absent from the free ion. The exchange error is much less sensitive than the level itself: adding two 4s electrons moves the LDA level by 25 eV but changes $\Delta_x$ only from 8.46 to 8.34 eV. Scalar relativity gives 8.41 eV. The estimated 3d spin-orbit splitting is 0.5 eV, and the thermal energy at 300 K is 0.026 eV. The angular basis matters more: without f functions the GW error is 7.6 instead of 6.8 eV, and the trend reverses beyond f. With angular momenta up to $l=7$ and empty states up to 6000 Ry, the three errors of the table become about 7.2, 1.4 and $-0.5$ eV and are still drifting slowly. The explicit-core error is thus roughly halved, while the ordering of the treatments is unchanged. Crystal screening and hybridization were not computed. That an error of several eV persists in the solid is an inference from the local origin of the exchange error and the insensitivity of that error to charge state.

The band gap can conceal the fault. If a valence-band-top state has a fraction $w$ of 3d character, and both cross terms and the energy dependence of the self-energy are neglected, its first-order error is $w$ times the 3d error. For an illustrative $w=0.05$ this is $0.05\times6.84=0.34$ eV upward. The empty 4s level of the ion is also too high in the 3d-only treatment, by 0.86 eV. A conduction edge with half 4s character would rise by 0.43 eV. To first order the gap would then change by only 0.09 eV, although the d level is wrong by about 7 eV. If the states are allowed to remix, a two-level model with the d bands 17 eV below the valence-band top raises that top by 0.54 instead of 0.34 eV. The gap then changes by $-0.11$ eV, which is still small but of opposite sign. The weights are chosen for illustration, and the 4s value is less secure for a real pseudopotential, whose 4s orbital lacks the inner nodes retained here. The estimate nevertheless shows that a reasonable gap cannot certify the semicore treatment. The informative comparison is the d-level position with 3s and 3p moved into the valence, or with their Fock exchange evaluated explicitly, while the starting functional and the convergence settings are held fixed.

\section*{Computed values}
\begin{verbatim}
Ga3+ LDA; basis functions s,p,d: 112 ; with f: 147
2p: LDA level -1124.35 eV, mean radius 0.192 bohr
3s: LDA level -176.14 eV, mean radius 0.664 bohr
3p: LDA level -131.03 eV, mean radius 0.684 bohr
3d: LDA level -53.22 eV, mean radius 0.784 bohr
4s: LDA level -36.07 eV, mean radius 1.964 bohr
Integral of |P_2s P_3d|: 0.418 (no unit)
Integral of |P_2p P_3d|: 0.369 (no unit)
Integral of |P_3s P_3d|: 0.936 (no unit)
Integral of |P_3p P_3d|: 0.951 (no unit)
Fock exchange of 3d with 1s: -0.02 eV
Fock exchange of 3d with 2s: -1.34 eV
Fock exchange of 3d with 2p: -3.85 eV
Fock exchange of 3d with 3s: -2.96 eV
Fock exchange of 3d with 3p: -10.93 eV
Fock exchange of 3d with 3d: -39.10 eV
3d-only: core Fock exchange on 3d -19.10 eV
3d-only: LDA exchange replacing it -10.64 eV
3d-only: exchange error of 3d 8.46 eV
3s3p3d: core Fock exchange on 3d -5.21 eV
3s3p3d: LDA exchange replacing it -3.78 eV
3s3p3d: exchange error of 3d 1.43 eV
3d-only error by diagonalization 8.49 eV
3s,3p part of error, radii divided by 1: 7.031 eV
3s,3p part of error, radii divided by 2: 4.726 eV
3s,3p part of error, radii divided by 4: 0.183 eV
3s,3p part of error, radii divided by 8: -0.301 eV
Ga+ all-electron LDA 3d level -28.37 eV
Ga+ LDA 3d error of transferred potential 0.001 eV
GW 3d, all shells: -63.21 eV, error 0.00 eV
GW 3d, 3d only: -56.37 eV, error 6.84 eV
GW 3d, 3s3p3d: -61.94 eV, error 1.27 eV
GW 3d, 3d + core Fock: -64.16 eV, error -0.96 eV
GW 4s, all shells: -30.10 eV, error 0.00 eV
GW 4s, 3d only: -29.24 eV, error 0.86 eV
GW 4s, 3s3p3d: -29.88 eV, error 0.23 eV
GW 4s, 3d + core Fock: -30.24 eV, error -0.14 eV
GW 3d-only error of 3d without f functions 7.57 eV
3d-only exchange error in Ga+ 8.34 eV
3d-only exchange error, scalar relativistic 8.41 eV
Scalar-relativistic shift of LDA 3d level 0.37 eV
Estimated 3d spin-orbit splitting 0.46 eV
Thermal energy at 300 K 0.0259 eV
Sigma_c check, RPA modes 1.5227 eV
Sigma_c check, imaginary axis 1.5227 eV
\end{verbatim}
